# Born self-energy at the band centre of a disordered chain: verification in Python

```python
# Result under test: a chain with hopping -t and independent site energies,
# uniform on [-W/2, W/2], has the Born self-energy -i W^2/(24 t) at E = 0.
# Symbols: s2 = variance of a site energy, g = clean on-site propagator,
# Gamma = |Im Sigma|, eta = small positive imaginary part of the energy,
# a = site spacing. Tests use t = 1; the example uses eV, nm and fs.
# The program also tests where the Born value departs from the full average.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigvalsh_tridiagonal

rng = np.random.default_rng(2718)

# Example parameters
t_eV, W_eV, a_nm, T_K = 0.5, 0.3, 0.33, 300.0
w = W_eV / t_eV                       # disorder width in units of t
gamma_formula = w**2 / 24             # formula under test, units of t

# Site-energy average by quadrature
nodes, weights = np.polynomial.legendre.leggauss(20)
weights = weights / 2


def site_energies(width):
    return nodes * width / 2


s2 = np.sum(weights * site_energies(w)**2)

# Clean on-site propagator from its momentum integral
n_k = 2**16
k_grid = 2 * np.pi * np.arange(n_k) / n_k
eta_small = 1e-3
g = np.mean(1 / (1j * eta_small + 2 * np.cos(k_grid)))
sigma_born = s2 * g
assert abs(sigma_born + 1j * gamma_formula) < 1e-5 * gamma_formula

# Full single-site scattering, averaged: must approach Born for small width
w_small = 0.1
e_small = site_energies(w_small)
t_matrix = np.sum(weights * e_small / (1 - e_small * g))
assert abs(t_matrix.imag / (-w_small**2 / 24) - 1) < 2e-3

# Golden rule: density of states by counting levels of a finite clean chain
n_levels, half_window = 3000, 0.2
levels = eigvalsh_tridiagonal(np.zeros(n_levels), -np.ones(n_levels - 1))
dos_chain = np.mean(np.abs(levels) < half_window) / (2 * half_window)
gamma_golden = np.pi * s2 * dos_chain
# counting is granular: about one level in two hundred
assert abs(gamma_golden / gamma_formula - 1) < 0.02


# Crossed fourth-order self-energy, by explicit sum over site separations
def crossed_term(energy, eta):
    prop = np.fft.ifft(1 / (energy + 1j * eta + 2 * np.cos(k_grid)))
    sep = np.fft.fftfreq(n_k, 1 / n_k)
    k_shell = np.arccos(-energy / 2)
    terms = prop**3 * np.exp(-1j * k_shell * sep)
    return s2**2 * np.sum(terms[1:])


e_off = -0.6
etas = (0.01, 0.005)
cross_mid = [crossed_term(0.0, eta) for eta in etas]
cross_off = [crossed_term(e_off, eta) for eta in etas]
limit_law = 1j * s2**2 / (12 * etas[1])
# the non-resonant part is below one percent of the sum at this eta
assert abs(cross_mid[1] / limit_law - 1) < 0.02
assert abs(cross_mid[1] / cross_mid[0]) > 1.9
assert abs(cross_off[1] / cross_off[0] - 1) < 0.05


# Full disorder average from long chains, with no expansion in the disorder
def simulated_width(energy, eta, n_sites=1000000, n_chains=12):
    k_shell = np.arccos(-energy / 2)
    wave = np.exp(1j * k_shell * np.arange(n_sites))
    g_k = []
    for _ in range(n_chains):
        bands = np.ones((3, n_sites), dtype=complex)
        disorder = w * (rng.random(n_sites) - 0.5)
        bands[1] = energy + 1j * eta - disorder
        response = solve_banded((1, 1), bands, wave, overwrite_ab=True,
                                check_finite=False)
        g_k.append(np.vdot(wave, response) / n_sites)
    g_k = np.array(g_k)
    width = -(1j * eta - 1 / np.mean(g_k)).imag
    single = -(1j * eta - 1 / g_k).imag
    return width, np.std(single, ddof=1) / np.sqrt(n_chains)


eta_sim = gamma_formula
born_off = s2 / np.sqrt(4 - e_off**2)
mid, mid_err = simulated_width(0.0, eta_sim)
off, off_err = simulated_width(e_off, eta_sim)
ratio_mid, ratio_mid_err = mid / gamma_formula, mid_err / gamma_formula
ratio_off, ratio_off_err = off / born_off, off_err / born_off
# off centre: sampling error plus higher orders of about one percent
assert abs(ratio_off - 1) < 0.03
# centre: close to Born, yet measurably below it
assert 0.85 < ratio_mid < 0.98
assert 1 - ratio_mid > 3 * ratio_mid_err

# Localization length at E = 0 from the growth of transfer-matrix solutions
n_walk, n_burn, n_steps = 2000, 1000, 6000
ratio = rng.uniform(0.5, 2.0, n_walk)
log_sum = 0.0
for step in range(n_burn + n_steps):
    ratio = w * (rng.random(n_walk) - 0.5) - 1 / ratio
    if step >= n_burn:
        log_sum += np.mean(np.log(np.abs(ratio)))
loc_sites = n_steps / log_sum
mfp_sites = 1 / gamma_formula
assert loc_sites > mfp_sites

# Simple cubic network with the same hopping: sampled density of states
k3 = rng.uniform(0, np.pi, (3, 3000000))
e3 = -2 * np.sum(np.cos(k3), axis=0)
dos_cubic = np.mean(np.abs(e3) < half_window) / (2 * half_window)
gamma_cubic = np.pi * s2 * dos_cubic

# Example in practical units
gamma_eV = W_eV**2 / (24 * t_eV)
hbar_eVs = const.hbar / const.e
tau_fs = hbar_eVs / (2 * gamma_eV) * 1e15
speed = 2 * t_eV * a_nm * 1e-9 / hbar_eVs
mfp_nm = speed * tau_fs * 1e-6
assert abs(mfp_nm / (mfp_sites * a_nm) - 1) < 1e-9
kT_eV = const.k * T_K / const.e
var_eV2 = s2 * t_eV**2
edge_eV = (var_eV2**2 / (4 * t_eV))**(1 / 3)
# at this distance from the edge the Born width must equal the distance
e_edge = -2 * t_eV + edge_eV
width_edge = var_eV2 / np.sqrt(4 * t_eV**2 - e_edge**2)
# the parabolic edge used for the estimate is good to about one percent
assert abs(width_edge / edge_eV - 1) < 0.02
boltzmann = np.exp(-2 * t_eV / kT_eV)

print(f"Hopping t = {t_eV:.2f} eV")
print(f"Full disorder width W = {W_eV:.2f} eV")
print(f"Site spacing a = {a_nm:.2f} nm")
print(f"Temperature = {T_K:.0f} K")
print(f"W/t = {w:.2f}")
print(f"Site-energy variance = {var_eV2:.5f} eV^2")
print(f"Site-energy rms = {np.sqrt(var_eV2)*1e3:.1f} meV")
print(f"Clean propagator g, imaginary part = {g.imag/t_eV:.4f} 1/eV")
print(f"Gamma from quadrature = {-sigma_born.imag*t_eV*1e3:.4f} meV")
print(f"Gamma from W^2/(24t) = {gamma_eV*1e3:.4f} meV")
print(f"Gamma from level counting = {gamma_golden*t_eV*1e3:.2f} meV")
print(f"Born full line width 2 Gamma = {2*gamma_eV*1e3:.2f} meV")
print(f"Born lifetime hbar/(2 Gamma) = {tau_fs:.1f} fs")
print(f"Group velocity at centre = {speed:.3e} m/s")
print(f"Born mean free path = {mfp_nm:.1f} nm")
print(f"Born mean free path = {mfp_sites:.1f} sites")
print("Crossed term / Born magnitude (absolute value, no unit):")
for i, eta in enumerate(etas):
    print(f"  eta = {eta:.3f} t: centre {abs(cross_mid[i])/gamma_formula:.3f}"
          f", E = {e_off:.1f} t {abs(cross_off[i])/born_off:.4f}")
print(f"Simulation eta = {eta_sim*t_eV*1e3:.2f} meV")
print(f"Simulated/Born width, centre = {ratio_mid:.3f}"
      f" +- {ratio_mid_err:.3f} (standard error)")
print(f"Simulated/Born width, E = {e_off:.1f} t = {ratio_off:.3f}"
      f" +- {ratio_off_err:.3f} (standard error)")
print(f"Simulated width at centre = {mid*t_eV*1e3:.2f} meV")
print(f"Localization length (amplitude) = {loc_sites*a_nm:.0f} nm")
print(f"Localization length / mean free path = {loc_sites/mfp_sites:.2f}")
print(f"Born Gamma, simple cubic network = {gamma_cubic*t_eV*1e3:.2f} meV")
print(f"Thermal energy kT = {kT_eV*1e3:.1f} meV")
print(f"Distance from band edge equal to Born width = {edge_eV*1e3:.1f} meV")
print(f"Band bottom to centre, 2t = {2*t_eV:.2f} eV")
print(f"Boltzmann factor, bottom to centre = {boltzmann:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Hopping t = 0.50 eV
Full disorder width W = 0.30 eV
Site spacing a = 0.33 nm
Temperature = 300 K
W/t = 0.60
Site-energy variance = 0.00750 eV^2
Site-energy rms = 86.6 meV
Clean propagator g, imaginary part = -1.0000 1/eV
Gamma from quadrature = 7.5000 meV
Gamma from W^2/(24t) = 7.5000 meV
Gamma from level counting = 7.54 meV
Born full line width 2 Gamma = 15.00 meV
Born lifetime hbar/(2 Gamma) = 43.9 fs
Group velocity at centre = 5.014e+05 m/s
Born mean free path = 22.0 nm
Born mean free path = 66.7 sites
Crossed term / Born magnitude (absolute value, no unit):
  eta = 0.010 t: centre 0.493, E = -0.6 t 0.0093
  eta = 0.005 t: centre 0.993, E = -0.6 t 0.0094
Simulation eta = 7.50 meV
Simulated/Born width, centre = 0.948 +- 0.003 (standard error)
Simulated/Born width, E = -0.6 t = 1.009 +- 0.002 (standard error)
Simulated width at centre = 7.11 meV
Localization length (amplitude) = 96 nm
Localization length / mean free path = 4.34
Born Gamma, simple cubic network = 6.76 meV
Thermal energy kT = 25.9 meV
Distance from band edge equal to Born width = 30.4 meV
Band bottom to centre, 2t = 1.00 eV
Boltzmann factor, bottom to centre = 1.6e-17
ALL CHECKS PASSED
```
